\section*{Transient Excess Growth in an Underdosed Atomic Layer Deposition Cycle}

\section{A film that is two cycles ahead}

In a model of titanium nitride growth from TiCl$_4$ and NH$_3$ with short pulses, the first cycle deposits 0.481 of the metal that a fully saturated cycle would deposit. Later cycles settle at 0.215. When the surplus of all early cycles over the steady value is added up, it comes to 0.425 saturated cycles, which is as much metal as 1.98 steady cycles deliver. The pulses are the same in every cycle, so the surplus must come from the state of the surface. What fixes its size?

The surface is described by a fixed number of independent sites. A site is either \emph{ready}, able to bind a precursor molecule, or \emph{blocked} by the ligands of a precursor that has already reacted there. A cycle has two pulses:
\begin{itemize}
\item the precursor pulse blocks a fraction $a$ of the ready sites, and each such event deposits one metal atom;
\item the co-reactant pulse then reopens a fraction $b$ of all blocked sites, old and new.
\end{itemize}
The conversions $a$ and $b$ lie between 0 and 1, are not both zero, and are the same in every cycle. Growth is counted as precursor uptake per site. Its unit is the saturated cycle, in which every site takes one precursor. Unless stated otherwise, all sites are ready at the start.

\section{Simple case: a complete precursor pulse}

Let $a=1$. The first precursor pulse finds every site ready and blocks them all, so the uptake is 1. The co-reactant reopens a fraction $b$. The second precursor pulse fills these sites, with uptake $b$, and again leaves the whole surface blocked. From here on each cycle repeats the last:
\begin{equation}
\text{uptake}=1,\;b,\;b,\;b,\ldots
\end{equation}
The steady uptake is $b$, and the total excess is $1-b$, all of it collected in the first cycle.

Two limits test this picture. If $b=1$, every site is restored and there is no excess. If $b=0$, no site is ever restored: the surface takes one saturated cycle and growth stops. The excess is then the entire film. So the surplus is a stock of ready sites, present at the start, which the steady process cannot maintain.

\section{Both pulses incomplete}

Let $x_n$ be the ready fraction just before the precursor pulse, with $n=0$ for the first cycle. The uptake is
\begin{equation}
g_n=a x_n. \label{uptake}
\end{equation}
After the precursor pulse the ready fraction is $x_n-ax_n=(1-a)x_n$, and the blocked fraction is $1-(1-a)x_n$. The co-reactant adds $b$ times the blocked fraction to the ready sites:
\begin{align}
x_{n+1}&=(1-a)x_n+b\left[1-(1-a)x_n\right]\nonumber\\
&=b+(1-b)(1-a)x_n .
\end{align}
With the abbreviations
\begin{equation}
q=(1-a)(1-b),\qquad D=1-q=a+b-ab,
\end{equation}
the cycle map is
\begin{equation}
x_{n+1}=b+q x_n. \label{map}
\end{equation}
The factor $q$ is the probability that a ready site escapes the precursor, $1-a$, times the probability $1-b$ that a blocked site is missed by the co-reactant. It measures how much of a difference in the surface survives one cycle.

Because the sites are independent, the probability that a given site is ready obeys the same map. Equation~(\ref{map}) is therefore the equation for the expected ready fraction, with no approximation beyond the model itself. A random simulation of one million sites over 25 cycles, with the conversions of the nitride example, gave an excess of $0.4237\pm0.0017$, against 0.4249 from the map.

\subsection*{Steady state}

A steady value $x^*$ reproduces itself, $x^*=b+qx^*$. Hence $(1-q)x^*=b$, and
\begin{equation}
x^*=\frac{b}{D},\qquad g^*=ax^*=\frac{ab}{D}. \label{steady}
\end{equation}
When both conversions are nonzero, the inverse of $g^*$ is easier to read:
\begin{equation}
\frac{1}{g^*}=\frac{a+b-ab}{ab}=\frac1a+\frac1b-1 .
\end{equation}
The two pulses enter symmetrically. For $a=1$ this gives $g^*=b$, as in the simple case.

\subsection*{Approach to the steady state}

Subtracting $x^*=b+qx^*$ from the map removes the constant $b$:
\begin{equation}
x_{n+1}-x^*=q\,(x_n-x^*)\quad\Rightarrow\quad x_n-x^*=q^n(x_0-x^*). \label{decay}
\end{equation}
Since $a$ and $b$ are not both zero, $0\le q<1$. The deviation shrinks by the same factor in each cycle and keeps its sign, so the uptake does not oscillate about its steady value.

\section{Adding up the excess}

The excess in one cycle is $g_n-g^*=a(x_n-x^*)$. After $N$ cycles the accumulated excess is a finite geometric sum:
\begin{align}
E_N&=a(x_0-x^*)\sum_{n=0}^{N-1}q^n
=a(x_0-x^*)\frac{1-q^N}{1-q}\nonumber\\
&=\frac{a(x_0-x^*)}{D}\,(1-q^N). \label{partial}
\end{align}
As $N$ grows, $q^N$ tends to zero and the total for a general start is
\begin{equation}
E(x_0)=\frac{a(x_0-x^*)}{D}. \label{general}
\end{equation}
For a surface with every site ready, $x_0=1$ and
\begin{equation}
1-x^*=\frac{D-b}{D}=\frac{a-ab}{D}=\frac{a(1-b)}{D}.
\end{equation}
Inserting this gives the total excess
\begin{equation}
\boxed{E=\frac{a^2(1-b)}{(a+b-ab)^2}} \label{result}
\end{equation}
in saturated cycles. One factor $a$ converts ready sites into uptake. The other comes from the distance between the initial and the steady surface. One factor $1/D$ belongs to that distance, and the second counts how long the deviation lasts.

The formula was tested against direct bookkeeping of the two pulses over 1200 cycles, for $a=0,\,0.05,\,0.3,\,0.7,\,1$ combined with $b=0,\,0.05,\,0.4,\,0.8,\,1$, leaving out the pair $a=b=0$. The largest difference was $1.1\times10^{-14}$ saturated cycles.

\subsection*{Limits}

For $a=1$, $D=1$ and $E=1-b$, which recovers the simple case. For $b=0$ and $a>0$, $D=a$ and $E=1$, whatever the value of $a$: a weak precursor pulse uses the stock of sites slowly but still uses each of them once. For $b=1$ the excess vanishes.

There is also a general bound. Since $D-a=b(1-a)\ge0$, the ratio $a/D$ is at most 1 when $a>0$, and
\begin{equation}
E=(1-b)\left(\frac aD\right)^2\le 1-b. \label{bound}
\end{equation}
A co-reactant pulse that reopens at least 99\% of the blocked sites thus limits the excess to at most 0.01 saturated cycles, for any precursor pulse within this model.

The limit of two weak pulses is less obvious. For $a,b\ll1$ the product $ab$ in $D$ and the $b$ in $1-b$ can be dropped at leading order:
\begin{equation}
E\simeq\left(\frac{a}{a+b}\right)^2 . \label{weak}
\end{equation}
The excess does not vanish with the pulses. It depends on their ratio and equals $1/4$ for $a=b$. Each cycle contributes little, but the deviation lasts for about $1/(a+b)$ cycles. This also shows why the point $a=b=0$ must be excluded from (\ref{result}): the formula approaches different values along different ratios, while a surface that never reacts has no growth and no excess.

\subsection*{Which pulse should be lengthened?}

Take $0<b<1$ and raise $a$ at fixed $b$. With $D=b+a(1-b)$,
\begin{equation}
\frac{\partial}{\partial a}\frac aD=\frac{D-a(1-b)}{D^2}=\frac{b}{D^2}>0 ,
\end{equation}
so the excess increases. Now raise $b$ at fixed $a>0$. The factor $1-b$ falls and $D=a+b(1-a)$ does not fall, so the excess decreases. Both changes raise the steady growth, but they move the total excess in opposite directions. A stronger precursor pulse leaves the steady surface more blocked, and hence further from its initial state. A stronger co-reactant pulse keeps it closer.

\section{Changing the initial surface}

Equation~(\ref{general}) holds for any initial ready fraction. For $a>0$, the sign of the excess is the sign of $x_0-x^*$. A surface prepared at $x_0=x^*$ grows steadily from the first cycle. A fully blocked surface, $x_0=0$, has
\begin{equation}
E(0)=-\frac{ax^*}{D}=-\frac{ab}{D^2},
\end{equation}
which is a delay instead of a head start when both conversions are nonzero. The positive excess in (\ref{result}) is therefore a property of the pulses and the initial surface together.

\section{Changing what is counted}

One could call a site grown when the co-reactant reopens it, instead of when the precursor arrives. The fraction reopened in a cycle is
\begin{equation}
r_n=b\left[1-(1-a)x_n\right].
\end{equation}
In the steady state as many sites are reopened as are blocked, so $r^*=g^*$. The deviation is $r_n-r^*=-b(1-a)(x_n-x^*)$. Its sign is negative because a larger ready fraction leaves fewer blocked sites to reopen. Summing with (\ref{decay}) for $x_0=1$ gives
\begin{equation}
R=-\frac{b(1-a)(1-x^*)}{D}=-\frac{ab(1-a)(1-b)}{D^2}.
\end{equation}
For $a>0$ and $b<1$, the same film has an excess in one count and a deficit, or zero, in the other. The difference has a direct meaning:
\begin{align}
E-R&=\frac{a(1-b)\left[a+b(1-a)\right]}{D^2}\nonumber\\
&=\frac{a(1-b)}{D}=1-x^* ,
\end{align}
because the square bracket is $D$. This is the blocked fraction at the end of a steady cycle. Those sites have received their metal atom but have not been reopened. The initial surface had none of them, so they are the entire difference between the two counts.

\section{From gas pulses to conversions}

The map needs conversions that do not depend on the state of the surface. First-order kinetics supplies them. Let $J$ be the number of molecules striking unit area per unit time, $N_s$ the site density, and $s$ the reaction probability per collision when all sites can react. If a fraction $u$ can react, the reaction rate per area is $sJu$, so
\begin{equation}
N_s\frac{du}{dt}=-sJu\quad\Rightarrow\quad u(t)=u(0)e^{-h},\qquad h=\frac{sJt}{N_s}.
\end{equation}
The converted fraction is $1-e^{-h}$, independent of $u(0)$. For the precursor, $u$ is the ready fraction and the result is $a$. For the co-reactant, $u$ is the blocked fraction and the result is $b$. The exponent $h$ is the expected number of reactive hits per site.

The flux follows from the Maxwell distribution of the velocity $v$ normal to the surface. In atomic units temperature is an energy $T$, and a gas of number density $n=p/T$ gives
\begin{align}
J&=n\sqrt{\frac{m}{2\pi T}}\int_0^\infty v\,e^{-mv^2/2T}\,dv
=n\sqrt{\frac{m}{2\pi T}}\;\frac Tm\nonumber\\
&=n\sqrt{\frac{T}{2\pi m}}=\frac{p}{\sqrt{2\pi mT}} .
\end{align}
For weak pulses $1-e^{-h}\simeq h$, and the conversion is proportional to pressure and pulse time. For $h\gg1$ it approaches 1, the saturated regime.

\section{The nitride numbers}

The example has a temperature of 673~K and 1.5 sites per nm$^2$. TiCl$_4$ is dosed at 0.02~Torr for 0.05~s with an assumed reaction probability of $10^{-3}$, and NH$_3$ at 0.50~Torr for 0.30~s with an assumed $10^{-6}$. These are rough or assumed parameters. Three digits are kept below to make the arithmetic traceable, not because a reactor is known that well.

The fluxes are $1.966\times10^4$ and $1.641\times10^6$ molecules per nm$^2$ per second. The reactive hits per site are
\begin{align}
h_{\rm TiCl_4}&=\frac{10^{-3}\times1.966\times10^4\times0.05}{1.5}\approx0.655,\\
h_{\rm NH_3}&=\frac{10^{-6}\times1.641\times10^6\times0.30}{1.5}\approx0.328,
\end{align}
so $a=0.481$ and $b=0.280$. Then $D=0.481+0.280-0.135=0.626$, the memory factor is $q=0.374$, and
\begin{equation}
g^*=\frac{0.481\times0.280}{0.626}=0.215,\qquad
E=\frac{0.481^2\times0.720}{0.626^2}=0.425 .
\end{equation}
Their ratio is the head start of 1.98 steady cycles. The first cycles are as follows.

\begin{center}
\begin{tabular}{cccc}
Cycle & Ready before & Uptake & Excess so far\\
1 & 1.000 & 0.481 & 0.266\\
2 & 0.654 & 0.314 & 0.365\\
3 & 0.524 & 0.252 & 0.403\\
4 & 0.476 & 0.229 & 0.417
\end{tabular}
\end{center}

By (\ref{partial}) the first cycle collects the fraction $1-q=0.626$ of the total, and indeed $0.266/0.425=0.626$. Four cycles are needed to pass 95\%, since $q^3=0.052$ is still slightly above 0.05.

To express the uptake as thickness, each titanium atom is assigned the volume of one formula unit of bulk nitride. The cubic cell, with a rough edge of 0.42~nm, holds four units. A saturated cycle is then $1.5\times0.42^3/4=0.0278$~nm, steady growth is 0.0060~nm per cycle, and the excess is
\begin{equation}
0.425\times0.0278~\text{nm}=0.0118~\text{nm}=0.118~\text{\AA}.
\end{equation}
This is an average over the area, corresponding to $0.425\times1.5=0.64$ extra titanium atoms per nm$^2$, not a layer of that thickness.

The excess can be read from a growth curve. The uptake after $N$ cycles is $Ng^*+E(1-q^N)$, which approaches a straight line with intercept $E$ at $N=0$. A line fitted to the model thickness from cycle 40 to cycle 100 has an intercept of 0.0118~nm, as predicted. Dividing total thickness by the number of cycles instead gives a growth per cycle that is too high by about $E/N$ saturated cycles once the transient is over.

Counting reopened sites gives $-0.128$ instead of $0.425$. The difference, 0.553, is the blocked fraction at the end of a steady cycle.

\section{What the model leaves out}

Each of the following changes is made separately, with the other parameters held fixed. Their strengths are assumed, so the results indicate sensitivities, not error bars.

\emph{Initial surface.} If half of the sites are ready at the start and the rest are blocked but can be reopened, (\ref{general}) gives $0.481\times(0.5-0.447)/0.626\approx0.041$. The excess falls by about 90\%, because the initial surface is already close to the steady one. Steady growth is unchanged. This is the largest change in the excess among the changes listed in this section.

\emph{Pump-out tail.} If each pulse acts for an additional 0.02~s at full pressure, the TiCl$_4$ exposure rises by 40\% but the NH$_3$ exposure by 7\%. The change is mainly in $a$, and the excess rises to 0.492, in the direction found for a stronger precursor pulse.

\emph{Site pairs.} If the precursor needs two ready sites, and the ready sites are assumed to stay randomly mixed over the surface, the rate varies as the square of the ready fraction, and a pulse changes $x$ to $x/(1+hx)$. The conversion then depends on $x$, and (\ref{result}) no longer applies. With the same $h$, and uptake measured as the fraction of sites used, the excess is 0.337 and the steady uptake 0.162. Each pair carries one metal atom, so in atoms per site these values are 0.168 and 0.081.

\emph{Several ligands.} The model lets one reactive NH$_3$ hit reopen a site, although adsorbed titanium chloride carries more than one chlorine. If two successive hits at the same rate are needed, a single $b$ no longer describes the pulse: the excess becomes 0.472, the steady uptake 0.130, and the uptake dips slightly below its steady value before settling. The decay by one fixed factor in (\ref{decay}) is a property of the one-step model.

\emph{Temperature and uneven sites.} A surface and gas 10~K hotter, with an activation energy of 0.5~eV for both reactions, raises the steady uptake to 0.241 but moves the excess to just 0.420. If half of the sites react at 0.5 times and half at 1.5 times the original rate in both pulses, the excess is 0.421. Both changes scale the two exposures by a common factor. In the weak-pulse limit (\ref{weak}) such a factor cancels, leaving $[0.655/(0.655+0.328)]^2=0.444$. The conversions themselves are not small here, and (\ref{weak}) with $a=0.481$ and $b=0.280$ would give 0.400. The actual value, 0.425, stays near 0.444 for a different reason. With $a=1-e^{-h_a}$, $b=1-e^{-h_b}$ and $D=1-e^{-(h_a+h_b)}$, the result (\ref{result}) becomes $E=\left[\sinh(h_a/2)/\sinh((h_a+h_b)/2)\right]^2$, whose first correction to $[h_a/(h_a+h_b)]^2$ is of second order in the exposures. This accounts for the weak response, which ends at larger doses: tripling both exposures lowers the excess to 0.308.

\emph{Loss during purges.} Suppose that a fraction $1-\kappa$ of the ready sites becomes blocked in each of the two purges. The map becomes $x_{n+1}=\kappa b+\kappa^2qx_n$. The steady surface has fewer ready sites, which enlarges the initial distance, but the memory is shorter. For a barrier of 2.0~eV, an attempt rate of $10^{13}$~s$^{-1}$ and purges of 5~s, the loss is 5.1\% per purge. The two effects nearly cancel in the excess, which becomes 0.435, while steady uptake falls to 0.192.

Thermal deposition of titanium nitride from these two gases is an established process. A temperature near 673~K and a saturated growth of a few hundredths of a nanometre per cycle are typical in rough terms. The steady growth of 0.006~nm is far below that because, with the assumed reaction probabilities, the pulses are too short to saturate the surface; with a nearly complete NH$_3$ pulse and all sites ready at the start, the bound (\ref{bound}) makes the transient small. A partly blocked start then causes a delay, but a short one: even a fully blocked start lags by $-E(0)/g^*=1/D$ steady cycles, about one cycle when $b$ is near 1. A delay of many cycles under a nearly complete NH$_3$ pulse cannot be explained by this model. In a real device the assumption about the initial surface needs particular care. Films usually start on a different material, whose site density and reactivity need not match those of the nitride. The model does not describe such a substrate, but the half-ready case above shows how sensitive the excess is to the start: with the same nitride sites and the same pulses, it falls from 0.0118 to about 0.0011~nm. A measured intercept alone therefore does not determine $a$ and $b$. Even within the model, the slope of the late growth line, the starting surface and the saturated growth are needed as well. For nonzero conversions and an all-ready start these are enough: since $a/D=g^*/b$, the excess is $E=(1-b)(g^*/b)^2$, which falls steadily with $b$ at given $g^*$ and so fixes $b$, and then $a$. For a fully blocked start they are not enough, because $g^*$ and $E(0)$ both stay the same when $a$ and $b$ are exchanged. A half-ready start can also leave more than one solution. Most of the values behind these comparisons are collected in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
largest formula error on test grid: 1.1e-14 saturated cycles
temperature: 673 K
site density: 1.5 per nm^2
TiN lattice parameter (rough): 0.42 nm
saturated growth: 0.0278 nm per cycle
TiCl4 mass: 189.67 u
TiCl4 pressure: 0.02 Torr
TiCl4 pulse: 0.05 s
TiCl4 reaction probability (assumed): 1e-03
TiCl4 flux: 1.966e+04 per nm^2 per s
TiCl4 reactive hits per site: 0.6555
NH3 mass: 17.03 u
NH3 pressure: 0.50 Torr
NH3 pulse: 0.30 s
NH3 reaction probability (assumed): 1e-06
NH3 flux: 1.641e+06 per nm^2 per s
NH3 reactive hits per site: 0.3281
precursor conversion a: 0.4808
co-reactant conversion b: 0.2797
a+b-ab: 0.6260
memory factor q per cycle: 0.3740
steady ready fraction: 0.4468
steady uptake: 0.2148 saturated cycles
steady growth: 0.00597 nm per cycle
cycle 1: ready 1.0000, uptake 0.4808, excess so far 0.2660
cycle 2: ready 0.6537, uptake 0.3143, excess so far 0.3654
cycle 3: ready 0.5242, uptake 0.2520, excess so far 0.4026
cycle 4: ready 0.4757, uptake 0.2287, excess so far 0.4165
cycle 5: ready 0.4576, uptake 0.2200, excess so far 0.4217
total excess: 0.4249 saturated cycles
total excess thickness: 0.01180 nm = 0.1180 angstrom
late-line intercept: 0.01180 nm
head start: 1.978 steady cycles
cycles to collect 95 percent of excess: 4
random-site excess: 0.4237 +/- 0.0017 saturated cycles
excess counted by reopened sites: -0.1283 saturated cycles
blocked fraction after a steady cycle: 0.5532
assumed start: ready fraction 0.5
assumed reactivity factors, half the sites each: 0.5 and 1.5
assumed site loss: barrier 2.0 eV, attempts 1e+13 per s
each purge: 5 s, ready sites lost 5.13 percent
assumed heating: 10 K, activation energy 0.5 eV
assumed pump-out tail: 0.02 s
half of sites ready at start: excess 0.0408, steady 0.2148 saturated cycles
uneven site reactivity: excess 0.4208, steady 0.2121 saturated cycles
precursor binds to site pairs: excess 0.3366, steady 0.1616 saturated cycles
ready sites lost in purges: excess 0.4348, steady 0.1923 saturated cycles
hotter surface: excess 0.4199, steady 0.2408 saturated cycles
pump-out tail: excess 0.4923, steady 0.2468 saturated cycles
largest change of excess: half of sites ready at start
\end{verbatim}
